\section*{Depolarisation field in a hafnia and silica gate stack}

\section*{The question}

A ferroelectric hafnia film of thickness $t_F=10$ nm and relative permittivity $\varepsilon_F=30$ lies on a silica film of thickness $t_I=1$ nm. The stack is held between two flat electrodes joined by a wire. The hafnia has a polarisation of 20 microcoulombs per square centimetre, directed towards the silica. Take $\varepsilon_I=3.9$ for the relative permittivity of silica and $\varepsilon_0=8.854188\times10^{-12}$ F/m.

The $z$ axis points from hafnia to silica. The hafnia fills $0<z<t_F$ and the silica fills $t_F<z<t_F+t_I$. Fields and polarisations are positive along $+z$. The following assumptions hold unless a part changes them.
\begin{itemize}
\item The given polarisation $P$ is the value the hafnia has at zero field. It is frozen and uniform. The permittivity $\varepsilon_F$ describes the further, linear response to a field.
\item The electrodes screen ideally: no potential drops inside them, and there is no built-in voltage between them.
\item There is no free charge inside the films or at their interface, and no current flows through them.
\item The films are much wider than they are thick, so edge effects are neglected.
\end{itemize}

\section*{Part (a): the governing conditions}

\textbf{Question.} Show that the field is uniform in each film, and find two equations that relate the hafnia field $E_F$ to the silica field $E_I$.

\textbf{Answer.} By symmetry all quantities depend on $z$ alone. Gauss's law for the free charge density $\rho$ is $dD/dz=\rho$. Since $\rho=0$ inside the films, the displacement $D$ is constant in each. The definition of $P$ and $\varepsilon_F$ gives
\begin{equation}
D_F=\varepsilon_0\varepsilon_F E_F+P,\qquad
D_I=\varepsilon_0\varepsilon_I E_I .
\label{constitutive}
\end{equation}
As $P$ and the permittivities are constant within each film, so are the fields.

The wire puts both electrodes at the same potential $\phi$. With $E=-d\phi/dz$,
\begin{equation}
\int_0^{t_F+t_I}E\,dz=\phi(0)-\phi(t_F+t_I)=0 .
\end{equation}
The integral is the sum of two constant pieces, so
\begin{equation}
E_Ft_F+E_It_I=0 .
\label{short}
\end{equation}
This is the first equation. For the second, apply Gauss's law to a thin box around the interface. The box contains no free charge, so $D_I-D_F=0$, or
\begin{equation}
\varepsilon_0\varepsilon_FE_F+P=\varepsilon_0\varepsilon_IE_I .
\label{gauss}
\end{equation}

\section*{Part (b): the fields}

\textbf{Question.} Solve for both fields, evaluate them, and state how sensitive the hafnia field is to the permittivity assumed for silica.

\textbf{Answer.} Equation (\ref{short}) gives $E_I=-E_Ft_F/t_I$. Insert this in (\ref{gauss}):
\begin{equation}
\varepsilon_0\varepsilon_FE_F+P=-\varepsilon_0\varepsilon_I\frac{t_F}{t_I}E_F .
\end{equation}
Collecting the terms in $E_F$ on the left and moving $P$ to the right gives
\begin{equation}
\varepsilon_0\left(\varepsilon_F+r\right)E_F=-P,
\qquad r=\varepsilon_I\frac{t_F}{t_I},
\end{equation}
and therefore
\begin{equation}
E_F=-\frac{P}{\varepsilon_0(\varepsilon_F+r)},\qquad
E_I=\frac{t_F}{t_I}\,\frac{P}{\varepsilon_0(\varepsilon_F+r)} .
\label{result}
\end{equation}
The minus sign shows that the hafnia field opposes the polarisation. It is a depolarisation field.

In SI units the polarisation is
\begin{equation}
P=\frac{20\times10^{-6}\ \mathrm{C}}{10^{-4}\ \mathrm{m^2}}=0.2\ \mathrm{C/m^2}.
\end{equation}
The thickness ratio is 10, so $r=3.9\times10=39$ and $\varepsilon_F+r=69$. Hence
\begin{equation}
E_F=-\frac{0.2}{8.854188\times10^{-12}\times69}\ \mathrm{V/m}
=-3.27\times10^{8}\ \mathrm{V/m}.
\end{equation}
Since $1$ MV/cm is $10^8$ V/m, the magnitude is 3.3 MV/cm to two figures. The silica field is ten times larger and points along $P$:
\begin{equation}
E_I=3.27\times10^{9}\ \mathrm{V/m}=32.7\ \mathrm{MV/cm}.
\end{equation}

For the sensitivity, take the logarithm of $|E_F|$ and differentiate at fixed $P$, $\varepsilon_F$ and thicknesses. Because $r$ is proportional to $\varepsilon_I$,
\begin{equation}
\frac{d\ln|E_F|}{d\ln\varepsilon_I}=-\frac{r}{\varepsilon_F+r}
=-\frac{39}{69}=-0.57 .
\end{equation}
A silica permittivity larger by one per cent thus lowers the hafnia field by roughly 0.6 per cent.

\section*{Part (c): potential and electrode charge}

\textbf{Question.} Find the potential of the interface relative to the electrodes and interpret it with two capacitors. What part of $P$ is matched by charge on the electrodes?

\textbf{Answer.} Set $\phi=0$ on the electrodes. The interface potential is $\phi(t_F)=-E_Ft_F$. Write $C_F=\varepsilon_0\varepsilon_F/t_F$ and $C_I=\varepsilon_0\varepsilon_I/t_I$ for the capacitances per area of the films. Dividing numerator and denominator by $t_F$ gives
\begin{equation}
-E_Ft_F=\frac{Pt_F}{\varepsilon_0(\varepsilon_F+\varepsilon_It_F/t_I)}
=\frac{P}{C_F+C_I}.
\end{equation}
The end of the frozen polarisation places a charge $+P$ per area at the interface. Seen from there, the two films are capacitors in parallel, each leading to a grounded electrode. The potential is
\begin{equation}
\phi(t_F)=3.27\times10^8\times10\times10^{-9}\ \mathrm{V}=3.27\ \mathrm{V}.
\end{equation}
It falls back to zero across 10 nm of hafnia on one side and 1 nm of silica on the other, which is why the silica field is ten times stronger.

The displacement is the same in both films. From (\ref{result}),
\begin{equation}
D=\varepsilon_0\varepsilon_IE_I=\frac{r}{\varepsilon_F+r}\,P
=\frac{39}{69}\times0.2\ \mathrm{C/m^2}=0.113\ \mathrm{C/m^2}.
\end{equation}
Inside an ideal electrode $D=0$, so Gauss's law gives $+D$ per area on the electrode touching the hafnia and $-D$ on the one touching the silica. The electrodes thus match 57 per cent of $P$. The shortfall follows from (\ref{constitutive}): $P-D=-\varepsilon_0\varepsilon_FE_F$. Incomplete matching and a depolarisation field are the same fact.

\section*{Part (d): limits}

\textbf{Question.} Examine very thin and very thick silica at fixed $t_F$. Compare the second limit with an isolated stack whose electrodes are uncharged.

\textbf{Answer.} For $t_I\to0$ the ratio $r$ grows without bound and dominates $\varepsilon_F$. To leading order
\begin{equation}
E_F\simeq-\frac{P}{\varepsilon_0r}=-\frac{P}{\varepsilon_0\varepsilon_I}\frac{t_I}{t_F}\to0 .
\end{equation}
Without silica the electrodes match $P$ completely. The silica field behaves differently. Multiplying numerator and denominator of $E_I$ in (\ref{result}) by $t_I$ gives
\begin{equation}
E_I=\frac{Pt_F}{\varepsilon_0(\varepsilon_Ft_I+\varepsilon_It_F)}\to\frac{P}{\varepsilon_0\varepsilon_I}.
\end{equation}
It tends to a finite value, larger than the one found in part (b). Thinning the silica relieves the hafnia but raises the field in the silica, although the voltage across the silica goes to zero. This is a limit of the continuum model and should not be taken literally. The given film of 1 nm is itself only about three SiO$_2$ units thick, so using the bulk permittivity is already an approximation there, and it becomes less reliable as the silica is thinned further.

For $t_I\to\infty$ we have $r\to0$, and
\begin{equation}
E_F\to-\frac{P}{\varepsilon_0\varepsilon_F}=-7.53\times10^8\ \mathrm{V/m},\qquad E_I\to0 .
\end{equation}
In an isolated stack with uncharged electrodes, $D=0$. Equation (\ref{constitutive}) then gives $\varepsilon_0\varepsilon_FE_F=-P$, which is the same field. Thick silica makes the wire ineffective, because any charge the wire moves must hold a field across a long distance. The field in the given stack is $30/69$, or 43 per cent, of this limit.

\section*{Part (e): energy}

\textbf{Question.} Write the electrostatic energy per area as a function of $D$. Show that its minimum reproduces part (b), evaluate it, and relate $E_F$ to the change of the minimum energy with $P$.

\textbf{Answer.} Raising the displacement in a film by $dD$ takes work $E\,dD$ per volume. Count the energy of the hafnia from its field-free state, $D=P$. By (\ref{constitutive}) its field is $(D-P)/(\varepsilon_0\varepsilon_F)$, and integration from $P$ to $D$ gives the first term of
\begin{equation}
W(D)=\frac{t_F(D-P)^2}{2\varepsilon_0\varepsilon_F}
+\frac{t_ID^2}{2\varepsilon_0\varepsilon_I}.
\label{energy}
\end{equation}
The second term is the same integral for silica, taken from $D=0$. The energy needed to form the frozen polarisation itself is not included.

Charge can pass through the wire, so $D$ adjusts freely. The electrodes are at equal potential and no source does work, so equilibrium is a stationary point of $W$:
\begin{equation}
\frac{dW}{dD}=t_F\frac{D-P}{\varepsilon_0\varepsilon_F}+t_I\frac{D}{\varepsilon_0\varepsilon_I}
=t_FE_F+t_IE_I=0 .
\end{equation}
This is (\ref{short}), while the use of one $D$ for both films is (\ref{gauss}). The fields are therefore those of part (b). The second derivative, $t_F/(\varepsilon_0\varepsilon_F)+t_I/(\varepsilon_0\varepsilon_I)$, is positive, so the point is a minimum.

To evaluate it, write (\ref{energy}) in terms of the fields and replace one factor $t_IE_I$ by $-t_FE_F$:
\begin{align}
W_{\min}&=\tfrac12t_F\varepsilon_0\varepsilon_FE_F^2+\tfrac12t_I\varepsilon_0\varepsilon_IE_I^2\\
&=\tfrac12t_FE_F\left(\varepsilon_0\varepsilon_FE_F-\varepsilon_0\varepsilon_IE_I\right)\\
&=-\tfrac12Pt_FE_F .
\end{align}
The last line uses (\ref{gauss}), by which the bracket equals $-P$. With $t_FE_F=-3.27$ V,
\begin{equation}
W_{\min}=\tfrac12\times0.2\times3.27\ \mathrm{J/m^2}=0.327\ \mathrm{J/m^2}.
\end{equation}

Inserting $E_F$ from (\ref{result}) gives $W_{\min}=t_FP^2/[2\varepsilon_0(\varepsilon_F+r)]$. Differentiating with respect to $P$ and dividing by $-t_F$,
\begin{equation}
-\frac1{t_F}\frac{dW_{\min}}{dP}=-\frac{P}{\varepsilon_0(\varepsilon_F+r)}=E_F .
\end{equation}
The depolarisation field is thus minus the derivative of the electrostatic energy per volume of hafnia with respect to $P$. It is a generalised force, measured in V/m and not a mechanical force, and it drives $P$ towards smaller values. Whether $P$ yields depends on the internal energy of the ferroelectric, which this model leaves out.

\section*{Part (f): which polarisation is meant}

\textbf{Question.} Find the total polarisation of the hafnia in the stack. What would the field be if the given 0.2 C/m$^2$ were this total?

\textbf{Answer.} The total polarisation is defined by $D_F=\varepsilon_0E_F+P_{\mathrm{tot}}$. Comparison with (\ref{constitutive}) gives
\begin{equation}
P_{\mathrm{tot}}=P+\varepsilon_0(\varepsilon_F-1)E_F .
\end{equation}
The second term is negative here, and
\begin{equation}
P_{\mathrm{tot}}=\left(0.2-8.854\times10^{-12}\times29\times3.274\times10^8\right)\mathrm{C/m^2}
=0.116\ \mathrm{C/m^2}.
\end{equation}
The linear response has cancelled a large part of the frozen value. This is a result of the linear model: the field is about three times the switching scale used in part (h), and a constant $\varepsilon_F$ cannot be trusted for so large a change of polarisation.

In terms of the total, continuity of $D$ reads $\varepsilon_0E_F+P_{\mathrm{tot}}=\varepsilon_0\varepsilon_IE_I=-\varepsilon_0rE_F$, so
\begin{equation}
E_F=-\frac{P_{\mathrm{tot}}}{\varepsilon_0(1+r)} .
\end{equation}
With $P_{\mathrm{tot}}=0.116$ C/m$^2$ this is the field of part (b) in another form. If instead the total were 0.2 C/m$^2$, the field would be
\begin{equation}
E_F=-\frac{0.2}{8.854188\times10^{-12}\times40}\ \mathrm{V/m}=-5.65\times10^8\ \mathrm{V/m},
\end{equation}
larger by the factor $69/40$. The two readings describe different physical states. The one used in part (b) fits a polarisation known for hafnia in direct contact with short-circuited ideal electrodes: by part (d) the field vanishes there, and the total and frozen polarisations coincide. With real electrodes they differ. The screening layer of part (g) alone, without silica, gives $E_F=-P/[\varepsilon_0(30+200)]=-0.98\times10^8$ V/m and $P_{\mathrm{tot}}=0.175$ C/m$^2$, so a measured remanent polarisation is only an estimate of the frozen value.

\section*{Part (g): imperfect screening}

\textbf{Question.} Screening charge in a real electrode lies at a finite depth. Represent this by one more linear layer in series, with $t_X=0.5$ nm and $\varepsilon_X=10$. Find the new hafnia field.

\textbf{Answer.} The layer carries the same displacement $D$ as the silica, so $E_I=D/(\varepsilon_0\varepsilon_I)$ and $E_X=D/(\varepsilon_0\varepsilon_X)$. The short-circuit condition becomes
\begin{equation}
E_Ft_F+\frac{D}{\varepsilon_0}s=0,\qquad
s=\frac{t_I}{\varepsilon_I}+\frac{t_X}{\varepsilon_X}.
\end{equation}
Hence $D=-\varepsilon_0E_Ft_F/s$. Setting this equal to $\varepsilon_0\varepsilon_FE_F+P$ and solving for $E_F$ gives
\begin{equation}
E_F=-\frac{P}{\varepsilon_0(\varepsilon_F+t_F/s)} .
\end{equation}
The added term raises $s$, lowers the denominator and so strengthens the field. Here $s=(0.2564+0.0500)\ \mathrm{nm}=0.3064$ nm and $t_F/s=32.6$, which gives
\begin{equation}
E_F=-3.61\times10^8\ \mathrm{V/m}.
\end{equation}
This is 10 per cent stronger than with ideal electrodes. The layer parameters are chosen for illustration. In a semiconductor the potential drop is in general not proportional to $D$, and a constant $t_X/\varepsilon_X$ is then no more than an estimate near one working point.

\section*{Part (h): can the state last?}

\textbf{Question.} Return to ideal electrodes and let a free charge $\sigma$ per area sit at the interface. Find the $\sigma$ of smallest magnitude that reduces the hafnia field to $1\times10^8$ V/m in magnitude. Take this as a rough scale for switching in hafnia, and $1\times10^9$ V/m as a rough scale for breakdown of silica. What follows for the state of part (b)?

\textbf{Answer.} Gauss's law at the interface is now $D_I-D_F=\sigma$, or
\begin{equation}
\varepsilon_0\varepsilon_IE_I-\varepsilon_0\varepsilon_FE_F-P=\sigma .
\end{equation}
The short-circuit condition (\ref{short}) still holds, so $\varepsilon_0\varepsilon_IE_I=-\varepsilon_0rE_F$, and
\begin{equation}
E_F=-\frac{P+\sigma}{\varepsilon_0(\varepsilon_F+r)} .
\label{sigma}
\end{equation}
Only the sum $P+\sigma$ enters the fields; the charge $D_F$ on the hafnia-side electrode still depends on $P$ and $\sigma$ separately. Negative charge compensates the positive end of the polarisation, and both fields vanish at $\sigma=-P$.

By (\ref{sigma}) the field is reduced by the factor $(P+\sigma)/P$. The smallest sufficient charge leaves the direction of the field unchanged; a larger one could reach the same magnitude with the field reversed. Setting the factor equal to the required ratio of fields,
\begin{equation}
\frac{P+\sigma}{P}=\frac{1\times10^8}{3.274\times10^8}=0.305,
\end{equation}
so that
\begin{equation}
\sigma=-(1-0.305)\times0.2\ \mathrm{C/m^2}=-0.139\ \mathrm{C/m^2}.
\end{equation}
About 70 per cent of $P$ must be compensated. The silica field is then $1\times10^9$ V/m, its own benchmark. Both are reached together because the ratio of the chosen benchmarks equals $t_F/t_I$.

Without compensation, the hafnia field is about three times the switching scale and the silica field about three times the breakdown scale. Both scales are rough, and both vary with film quality and duration. The breakdown scale belongs to thick silica; through 1 nm electrons tunnel directly, without any breakdown. Moreover, the interface potential of 3.27 V exceeds the barrier from a typical electrode to the conduction band of hafnia, roughly 1.5 to 2 eV, so that band drops below the Fermi level at the interface and the assumptions of no free charge and no current fail. The qualitative conclusion is safe: the uniform, uncompensated state is not expected to last. Charge may enter through the silica and collect at the interface, part of the hafnia may switch back, or the film may divide into domains of opposite polarisation. The present model does not decide between these, although with silica this thin, tunnelling supplies charge very quickly, so some interface charge is to be expected. The value of 3.3 MV/cm is the field that the frozen state would have, and it measures how strongly the stack is driven away from that state.

Numerical values quoted here were computed with a short program.
